# One wave of defocus and the exponential Strehl estimate: a comment: test program

```python
"""Strehl ratio of a defocused uniform circular pupil.

Result under test: S = [sin(pi W)/(pi W)]^2, zero at W = 1, whereas the
estimate exp(-V), with V = pi^2 W^2/3, gives about 0.037 there.
W: edge defocus in waves; V: phase variance (rad^2) over the pupil area;
S: axial intensity divided by the aberration-free axial intensity;
r: pupil radius coordinate from 0 to 1; t: pupil azimuth.
The example is a 13.5 nm projection lens with rough typical parameters.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1, ndtri, zeta

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(80)
azimuth = 2 * pi * np.arange(96) / 96


def pupil_integral(func, r_in=0.0, r_out=1.0):
    """Integral over an annulus divided by the area of the full pupil."""
    r = r_in + (r_out - r_in) * (nodes + 1) / 2
    area_weight = weights * (r_out - r_in) * r
    values = func(r[:, None], azimuth[None, :])
    return np.sum(area_weight[:, None] * values) / len(azimuth)


def strehl_numeric(phase):
    return abs(pupil_integral(lambda r, t: np.exp(1j * phase(r, t))))**2


def defocus(W):
    return lambda r, t: 2 * pi * W * r**2 + 0 * t


def strehl_formula(W):
    return np.sinc(W)**2


def variance_formula(W):
    return pi**2 * W**2 / 3


def estimate(W):
    return np.exp(-variance_formula(W))


# Closed forms against two-dimensional pupil quadrature
for W in (0.1, 0.25, 0.5, 0.75, 1.0, 1.5, 2.0):
    phase = defocus(W)
    mean = pupil_integral(phase)
    variance = pupil_integral(lambda r, t: (phase(r, t) - mean)**2)
    assert abs(variance - variance_formula(W)) < 1e-10
    assert abs(strehl_numeric(phase) - strehl_formula(W)) < 1e-11
S_one = strehl_numeric(defocus(1.0))
assert S_one < 1e-20
for W in np.linspace(0.1, 1.0, 19):
    assert strehl_numeric(defocus(W)) < estimate(W)
assert strehl_numeric(defocus(1.5)) > estimate(1.5)

# Uniform phase distribution, counted on a Cartesian pupil grid
axis = (np.arange(1000) + 0.5) / 500 - 1
radius_squared = axis[:, None]**2 + axis[None, :]**2
inside = radius_squared[radius_squared <= 1]
for fraction in (0.1, 0.25, 0.5, 0.8):
    assert abs(np.mean(inside < fraction) - fraction) < 2e-3

# Opposite contributions of the two half-areas at one wave
def wave(r, t):
    return np.exp(1j * defocus(1.0)(r, t))


inner = pupil_integral(wave, 0, np.sqrt(0.5))
outer = pupil_integral(wave, np.sqrt(0.5), 1)
assert abs(inner - 1j / pi) < 1e-12 and abs(outer + 1j / pi) < 1e-12

# Gaussian-distributed phase: the exponential must be exact
V_one = variance_formula(1.0)
area_fraction = (np.arange(400000) + 0.5) / 400000
gaussian_phase = np.sqrt(V_one) * ndtri(area_fraction)
S_gaussian = abs(np.mean(np.exp(1j * gaussian_phase)))**2
assert abs(S_gaussian - np.exp(-V_one)) < 1e-4

# Fourth-cumulant correction and equal-variance comparison
shapes = {
    "defocus": lambda r, t: np.sqrt(3) * (2 * r**2 - 1) + 0 * t,
    "astigmatism": lambda r, t: np.sqrt(6) * r**2 * np.cos(2 * t),
    "trefoil": lambda r, t: np.sqrt(8) * r**3 * np.cos(3 * t),
}
comparison = {}
for name, shape in shapes.items():
    assert abs(pupil_integral(shape)) < 1e-12
    assert abs(pupil_integral(lambda r, t: shape(r, t)**2) - 1) < 1e-12
    kappa4 = pupil_integral(lambda r, t: shape(r, t)**4) - 3
    rms = 0.2
    S_small = strehl_numeric(lambda r, t: rms * shape(r, t))
    assert abs((np.log(S_small) + rms**2) / rms**4 - kappa4 / 12) < 3e-3
    S_large = strehl_numeric(lambda r, t: np.sqrt(V_one) * shape(r, t))
    comparison[name] = (kappa4 / 12, S_large)
assert abs(comparison["defocus"][0] + 0.1) < 1e-12
assert comparison["trefoil"][1] > np.exp(-V_one)

# Full logarithmic series below one wave
n = np.arange(1, 81)
for W in (0.3, 0.6, 0.8):
    log_series = -2 * np.sum(zeta(2 * n) * W**(2 * n) / n)
    assert abs(log_series - np.log(strehl_numeric(defocus(W)))) < 1e-9

W_ten = brentq(lambda W: estimate(W) / strehl_formula(W) - 1.1, 0.1, 0.9)
W_cross = brentq(lambda W: estimate(W) - strehl_formula(W), 1.01, 1.5)

# Brightest point in the plane defocused by one wave
def ring_intensity(v):
    return abs(pupil_integral(lambda r, t: j0(v * r) * wave(r, t)))**2


v_grid = np.linspace(0, 15, 301)
v_start = v_grid[np.argmax([ring_intensity(v) for v in v_grid])]
peak = minimize_scalar(lambda v: -ring_intensity(v), method="bounded",
                       bounds=(max(0, v_start - 0.1), v_start + 0.1))
v_peak, S_peak = peak.x, -peak.fun
direct = abs(pupil_integral(
    lambda r, t: wave(r, t) * np.exp(1j * v_peak * r * np.cos(t))))**2
assert v_peak > 0.5 and abs(direct - S_peak) < 1e-10

# Lens example: all lengths in nm
wavelength, NA = 13.5, 0.33
spherical_rms, hole_diameter = 0.2, 10.0
resist_thickness, bandwidth = 30.0, 0.02
flare_fraction, halo_radius = 0.04, 1000.0
z_one = 2 * wavelength / NA**2

# Path error from actual distances to a shifted axial point
focal_length = 1e8
angles = np.linspace(0, np.arcsin(NA), 30)
distance = np.hypot(focal_length * np.sin(angles),
                    focal_length * np.cos(angles) - z_one)
path_error = distance - (focal_length - z_one)
assert np.max(abs(path_error - z_one * (1 - np.cos(angles)))) < 1e-3


def lens_strehl(z, lam=wavelength, spherical=0.0, hole=0.0, wide=False):
    """Axial intensity relative to ideal focus; wide: vector, large-angle."""
    def field(r, t, shift, aberration):
        s = NA * r
        c = np.sqrt(1 - s**2)
        path = shift * ((1 - c) if wide else s**2 / 2)
        path = path + aberration * np.sqrt(5) * (6*r**4 - 6*r**2 + 1)
        argument = pi * max(hole, 1e-6) * s / lam
        amplitude = 2 * j1(argument) / argument + 0 * t
        if wide:
            polarization = c * np.cos(t)**2 + np.sin(t)**2
            amplitude = amplitude * polarization / np.sqrt(c)
        return amplitude * np.exp(2j * pi * path / lam)
    actual = pupil_integral(lambda r, t: field(r, t, z, spherical))
    ideal = pupil_integral(lambda r, t: field(r, t, 0.0, 0.0))
    return abs(actual / ideal)**2


x_avg, w_avg = np.polynomial.legendre.leggauss(7)
w_avg = w_avg / 2


def depth_average(**options):
    return sum(w * lens_strehl(z_one + x * resist_thickness / 2, **options)
               for x, w in zip(x_avg, w_avg))


def band(x):
    return wavelength * (1 + x * bandwidth / 2)


S_wide = lens_strehl(z_one, wide=True)
S_spherical = max(lens_strehl(z_one, spherical=sign * spherical_rms)
                  for sign in (-1, 1))
S_hole = lens_strehl(z_one, hole=hole_diameter)
S_resist = depth_average()
S_band = sum(w * lens_strehl(z_one, lam=band(x))
             for x, w in zip(x_avg, w_avg))
S_combined = max(
    sum(w * depth_average(lam=band(x), spherical=sign * spherical_rms,
                          hole=hole_diameter, wide=True)
        for x, w in zip(x_avg, w_avg)) for sign in (-1, 1))
assert S_combined < estimate(1.0) / 2
wide_minimum = minimize_scalar(lambda z: lens_strehl(z, wide=True),
                               bounds=(220, 265), method="bounded")

# Effective area of the focused spot, needed for the flare ratio
spot_area = wavelength**2 / (pi * NA**2)
airy_integral = quad(lambda v: (2 * j1(v) / v)**2 * v, 1e-9, 200,
                     limit=500)[0]
area_numeric = 2 * pi * (wavelength / (2 * pi * NA))**2 * airy_integral
assert abs(area_numeric / spot_area - 1) < 0.01
halo_ratio = flare_fraction * spot_area / (pi * halo_radius**2)

print(f"wavelength: {wavelength:.1f} nm")
print(f"image-side NA: {NA:.2f} (dimensionless)")
print(f"focus shift for one wave, small-angle: {z_one:.1f} nm")
print("W (waves) | shift (nm) | V (rad^2) | S (1) | exp(-V) (1)")
for W in (0.25, 0.5, 0.75, 1.0, 1.5, 2.0):
    print(f"{W:.2f} | {W*z_one:.1f} | {variance_formula(W):.4f} | "
          f"{strehl_numeric(defocus(W)):.5f} | {estimate(W):.5f}")
print(f"rms path error at W=1: {np.sqrt(V_one)/(2*pi):.4f} waves")
print(f"numerical S at W=1 (rounding level): {S_one:.1e} (1)")
print(f"inner half-area amplitude at W=1: {inner.imag:+.5f} i (1)")
print(f"outer half-area amplitude at W=1: {outer.imag:+.5f} i (1)")
print(f"S with outer half-area blocked: {abs(inner)**2:.5f} (1)")
print(f"S for Gaussian phase, same V: {S_gaussian:.5f} (1)")
print("Same V as one-wave defocus: coefficient of V^2 in ln S, then S")
for name, (coefficient, S_value) in comparison.items():
    print(f"{name}: {coefficient:+.4f} (1), {S_value:.5f} (1)")
print(f"estimate 10% too high at W: {W_ten:.4f} waves")
print(f"focus shift at that W: {W_ten*z_one:.1f} nm")
print(f"estimate first becomes too low above W: {W_cross:.4f} waves")
print(f"brightest ring at W=1, v: {v_peak:.3f} (1)")
print(f"brightest ring radius: {v_peak*wavelength/(2*pi*NA):.2f} nm")
print(f"brightest ring relative intensity: {S_peak:.5f} (1)")
print("Neglected effects at the small-angle one-wave focus shift:")
print(f"large-angle vector model: S = {S_wide:.6f} (1)")
print(f"spherical, {spherical_rms:.1f} nm rms: S = {S_spherical:.6f} (1)")
print(f"mask hole, {hole_diameter:.0f} nm wide: S = {S_hole:.6f} (1)")
print(f"resist, {resist_thickness:.0f} nm thick: S = {S_resist:.6f} (1)")
print(f"full bandwidth {100*bandwidth:.0f} %: S = {S_band:.6f} (1)")
print(f"all five combined, worse sign: S = {S_combined:.6f} (1)")
print(f"large-angle minimum at shift: {wide_minimum.x:.1f} nm")
print(f"S at large-angle minimum: {wide_minimum.fun:.6f} (1)")
print(f"flare fraction of power: {100*flare_fraction:.0f} %")
print(f"flare halo radius: {halo_radius:.0f} nm")
print(f"halo intensity / ideal point peak: {halo_ratio:.2e} (1)")
print("no test failed")
```

It prints:

```
wavelength: 13.5 nm
image-side NA: 0.33 (dimensionless)
focus shift for one wave, small-angle: 247.9 nm
W (waves) | shift (nm) | V (rad^2) | S (1) | exp(-V) (1)
0.25 | 62.0 | 0.2056 | 0.81057 | 0.81415
0.50 | 124.0 | 0.8225 | 0.40528 | 0.43935
0.75 | 186.0 | 1.8506 | 0.09006 | 0.15715
1.00 | 247.9 | 3.2899 | 0.00000 | 0.03726
1.50 | 371.9 | 7.4022 | 0.04503 | 0.00061
2.00 | 495.9 | 13.1595 | 0.00000 | 0.00000
rms path error at W=1: 0.2887 waves
numerical S at W=1 (rounding level): 3.4e-33 (1)
inner half-area amplitude at W=1: +0.31831 i (1)
outer half-area amplitude at W=1: -0.31831 i (1)
S with outer half-area blocked: 0.10132 (1)
S for Gaussian phase, same V: 0.03726 (1)
Same V as one-wave defocus: coefficient of V^2 in ln S, then S
defocus: -0.1000 (1), 0.00000 (1)
astigmatism: -0.0250 (1), 0.03752 (1)
trefoil: +0.0357 (1), 0.09867 (1)
estimate 10% too high at W: 0.5192 waves
focus shift at that W: 128.7 nm
estimate first becomes too low above W: 1.1391 waves
brightest ring at W=1, v: 3.832 (1)
brightest ring radius: 24.95 nm
brightest ring relative intensity: 0.04903 (1)
Neglected effects at the small-angle one-wave focus shift:
large-angle vector model: S = 0.000857 (1)
spherical, 0.2 nm rms: S = 0.003983 (1)
mask hole, 10 nm wide: S = 0.000141 (1)
resist, 30 nm thick: S = 0.001219 (1)
full bandwidth 2 %: S = 0.000033 (1)
all five combined, worse sign: S = 0.008802 (1)
large-angle minimum at shift: 241.0 nm
S at large-angle minimum: 0.000083 (1)
flare fraction of power: 4 %
flare halo radius: 1000 nm
halo intensity / ideal point peak: 6.78e-06 (1)
no test failed
```
